# How far does a substrate-bound sheet fluctuate in height at room temperature?: test program

```python
"""
Result under test: a sheet with bending rigidity kappa, bound to a flat rigid
substrate with stiffness gamma per area, has the classical height variance
    <h^2> = kB*T / (8*sqrt(kappa*gamma)).
q is the in-plane wavevector and q_star = (gamma/kappa)**(1/4).
The program also sizes effects left out of this model, using rough parameters
typical of monolayer MoS2 on silicon oxide. SI units are used internally.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

kappa = 1.6e-18
gamma = 5e19
temperature = 300.0
kT = const.k * temperature
root = np.sqrt(kappa * gamma)
q_star = (gamma / kappa) ** 0.25
variance = kT / (8 * root)
rms = np.sqrt(variance)


def bare_stiffness(q):
    return kappa * q**4 + gamma


def mode_sum(stiffness, thermal_energy=kT, q_max=np.inf):
    """Integrate thermal_energy/stiffness over two-dimensional wavevectors."""
    value = quad(lambda x: q_star**2 * x / stiffness(q_star * x),
                 0, q_max / q_star, epsabs=0, epsrel=1e-10, limit=300)[0]
    return thermal_energy * value / (2 * np.pi)


# Wavevector integral and real-space Hessian against the closed formula.
variance_quad = mode_sum(bare_stiffness)
assert abs(variance_quad / variance - 1) < 1e-8


def grid_variance(n):
    """Point variance from the Hessian of a periodic finite-difference plate."""
    spacing = 12 / q_star / n
    second = diags([1, 1, -2, 1, 1], [-(n - 1), -1, 0, 1, n - 1],
                   shape=(n, n)) / spacing**2
    one = identity(n)
    laplacian = kron(second, one) + kron(one, second)
    hessian = spacing**2 * (kappa * laplacian @ laplacian
                            + gamma * identity(n * n))
    force = np.zeros(n * n)
    force[0] = 1
    response = spsolve(hessian.tocsc(), force, permc_spec="MMD_AT_PLUS_A")
    return kT * response[0]


grid_errors = [grid_variance(n) / variance - 1 for n in (48, 96)]
# The remaining error is second order in spacing, with a logarithm.
assert abs(grid_errors[1]) < 0.02
assert abs(grid_errors[1]) < 0.5 * abs(grid_errors[0])
half_share = mode_sum(bare_stiffness, q_max=q_star) / variance
assert abs(half_share - 0.5) < 1e-8

# Mode cutoff and quantum statistics, both with the continuum q^4 stiffness.
# The cutoff alone lowers the variance. On a real lattice short waves can be
# softer than q^4, which can outweigh this loss and raise the variance instead.
lattice = 0.316e-9
cell_area = np.sqrt(3) / 2 * lattice**2
cell_mass = (95.95 + 2 * 32.06) * const.atomic_mass
density = cell_mass / cell_area
q_disc = np.sqrt(4 * np.pi / cell_area)
variance_disc = mode_sum(bare_stiffness, q_max=q_disc)
missing = 2 / np.pi * np.arctan((q_star / q_disc)**2)
assert abs(1 - variance_disc / variance - missing) < 1e-8


def quantum_variance(energy):
    def stiffness(q):
        bare = bare_stiffness(q)
        y = const.hbar * np.sqrt(bare / density) / (2 * energy)
        return bare * np.tanh(y) / y
    return mode_sum(stiffness, energy, q_disc)


quantum_rise = quantum_variance(kT) - variance_disc
quantum_limit = const.hbar**2 / (12 * cell_mass * kT)
assert 0 < quantum_rise < quantum_limit
hot = 10 * kT
hot_rise = quantum_variance(hot) - mode_sum(bare_stiffness, hot, q_disc)
assert abs(hot_rise / (const.hbar**2 / (12 * cell_mass * hot)) - 1) < 0.01

# Surface stiffness of an elastic half-space from the equilibrium equations.
x, z, q, lam, mu = sp.symbols("x z q lam mu", positive=True)
a, b, d = sp.symbols("a b d")
ux = (a + b * z) * sp.exp(-q * z) * sp.sin(q * x)
uz = (1 + d * z) * sp.exp(-q * z) * sp.cos(q * x)
div = sp.diff(ux, x) + sp.diff(uz, z)
conditions = []
for field, axis, wave in ((ux, x, sp.sin(q * x)), (uz, z, sp.cos(q * x))):
    balance = ((lam + mu) * sp.diff(div, axis)
               + mu * (sp.diff(field, x, 2) + sp.diff(field, z, 2)))
    polynomial = sp.expand(sp.expand(balance) * sp.exp(q * z) / wave)
    conditions += sp.Poly(polynomial, z).all_coeffs()
shear = (sp.diff(ux, z) + sp.diff(uz, x)).subs(z, 0) / sp.sin(q * x)
conditions.append(sp.expand(shear))
solution = sp.solve(conditions, [a, b, d], dict=True)[0]
pressure = -(lam * div + 2 * mu * sp.diff(uz, z)).subs({x: 0, z: 0})
young_sym = mu * (3 * lam + 2 * mu) / (lam + mu)
poisson_sym = lam / (2 * (lam + mu))
expected_pressure = young_sym * q / (2 * (1 - poisson_sym**2))
assert sp.simplify(pressure.subs(solution) - expected_pressure) == 0

oxide_young, oxide_poisson = 70e9, 0.17


def surface_stiffness(wave):
    return oxide_young * wave / (2 * (1 - oxide_poisson**2))


def elastic_support(wave):
    surface = surface_stiffness(wave)
    return kappa * wave**4 + gamma * surface / (gamma + surface)


for factor in (0.2, 1.0, 3.0):
    wave = factor * q_star
    pair = np.array([[bare_stiffness(wave), -gamma],
                     [-gamma, gamma + surface_stiffness(wave)]])
    assert abs(np.linalg.inv(pair)[0, 0] * elastic_support(wave) - 1) < 1e-10
variance_elastic = mode_sum(elastic_support)
assert variance_elastic > variance

# Built-in tension and tension from clamped edges. The mean square slope uses
# the continuum stiffness up to the cutoff; softer short waves on a lattice
# would increase it and the clamped-edge tension.
sheet_young, sheet_poisson, strain = 120.0, 0.25, 0.002
biaxial = sheet_young / (1 - sheet_poisson)
tension = biaxial * strain
variance_tension = mode_sum(lambda k: bare_stiffness(k) + tension * k**2)
tension_fraction = variance_tension / variance - 1
tension_linear = -tension / (np.pi * root)
assert abs(tension_fraction / tension_linear - 1) < 0.03
slope_variance = kT / (8 * np.pi * kappa) * np.log1p((q_disc / q_star)**4)
slope_quad = mode_sum(lambda k: bare_stiffness(k) / k**2, q_max=q_disc)
assert abs(slope_quad / slope_variance - 1) < 1e-8
clamped_tension = biaxial * slope_variance / 4
variance_clamped = mode_sum(
    lambda k: bare_stiffness(k) + clamped_tension * k**2)

# Anharmonic 9-3 wall on a rigid support: derivatives, single-coordinate and
# loop checks. The sizes found here do not carry over to the elastic oxide.
height, gap_sym, adhesion_sym = sp.symbols("height gap adhesion", positive=True)
wall = adhesion_sym / 2 * ((gap_sym / height)**9 - 3 * (gap_sym / height)**3)
derivatives = [sp.simplify(sp.diff(wall, height, n).subs(height, gap_sym))
               for n in range(1, 5)]
assert derivatives[0] == 0
curvature_factor = float(derivatives[1] * gap_sym**2 / adhesion_sym)
cubic = float(sp.simplify(derivatives[2] * gap_sym / derivatives[1]))
quartic = float(sp.simplify(derivatives[3] * gap_sym**2 / derivatives[1]))
assert abs(cubic + 15) < 1e-12 and abs(quartic - 200) < 1e-12

small = 0.002


def moment(power):
    def weight(s):
        energy = (s**2 / 2 + cubic * small * s**3 / 6
                  + quartic * small**2 * s**4 / 24)
        return s**power * np.exp(-energy)
    return quad(weight, -10, 10, epsabs=1e-13, epsrel=1e-12, limit=300)[0]


norm = moment(0)
mean_single = moment(1) / norm
variance_single = moment(2) / norm - mean_single**2
assert abs(mean_single / (-cubic * small / 2) - 1) < 0.03
single_shift = (cubic**2 - quartic / 2) * small**2
assert abs((variance_single - 1) / single_shift - 1) < 0.03
loop_integral = mode_sum(lambda k: bare_stiffness(k)**2 / gamma)
loop_ratio = loop_integral / variance
assert abs(loop_ratio - 0.5) < 1e-8

gap = 0.3e-9
epsilon2 = variance / gap**2
mean_rise = -cubic * variance / (2 * gap)
quartic_part = quartic / 2 * epsilon2
mean_part = -cubic**2 / 2 * epsilon2
loop_part = -cubic**2 / 2 * loop_ratio * epsilon2
softening = quartic_part + mean_part + loop_part
anharmonic_limit = -softening / 2
adhesion = gamma * gap**2 / curvature_factor
assert abs(anharmonic_limit / (34.375 * epsilon2) - 1) < 1e-7
assert round(rms * 1e12) == 8


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Bending rigidity", kappa, "J")
show("Binding stiffness", gamma, "N/m^3")
show("Temperature", temperature, "K")
show("Thermal energy", kT, "J")
show("sqrt(kappa*gamma)", root, "N/m")
show("Crossover wavevector", q_star * 1e-9, "1/nm")
show("Crossover wavelength", 2 * np.pi / q_star * 1e9, "nm")
show("Height variance, formula", variance * 1e24, "pm^2")
show("Height variance, quadrature", variance_quad * 1e24, "pm^2")
show("RMS height at 300 K", rms * 1e12, "pm")
show("RMS height at 400 K", rms * np.sqrt(400 / temperature) * 1e12, "pm")
show("Variance share below crossover", 100 * half_share, "%")
show("Grid variance error, 48 by 48", 100 * grid_errors[0], "%")
show("Grid variance error, 96 by 96", 100 * grid_errors[1], "%")
show("Lattice constant, rough input", lattice * 1e9, "nm")
show("Cell mass", cell_mass / const.atomic_mass, "u")
show("Mode-disc radius", q_disc * 1e-9, "1/nm")
show("Variance change, cutoff of continuum modes only", -100 * missing, "%")
show("Variance change, quantum", 100 * quantum_rise / variance, "%")
show("Upper limit of quantum change", 100 * quantum_limit / variance, "%")
show("Oxide Young modulus, rough input", oxide_young * 1e-9, "GPa")
show("Oxide Poisson ratio, rough input", oxide_poisson)
show("Oxide surface stiffness at crossover", surface_stiffness(q_star), "N/m^3")
show("Variance change, elastic oxide", 100 * (variance_elastic / variance - 1), "%")
show("RMS height on elastic oxide", np.sqrt(variance_elastic) * 1e12, "pm")
show("Sheet Young modulus, rough input", sheet_young, "N/m")
show("Sheet Poisson ratio, rough input", sheet_poisson)
show("Built-in strain, rough input", 100 * strain, "%")
show("Built-in tension", tension, "N/m")
show("Variance change, built-in tension", 100 * tension_fraction, "%")
show("First-order tension estimate", 100 * tension_linear, "%")
show("Mean square slope", slope_variance)
show("Tension from clamped edges", clamped_tension, "N/m")
show("Variance change, clamped edges", 100 * (variance_clamped / variance - 1), "%")
show("Stretching scale Y*variance/kappa", sheet_young * variance / kappa)
show("Wall gap, rough input", gap * 1e9, "nm")
show("Adhesion implied by wall model", adhesion, "J/m^2")
show("Mean outward shift", mean_rise * 1e12, "pm")
show("Binding change, quartic term", 100 * quartic_part, "%")
show("Binding change, mean shift", 100 * mean_part, "%")
show("Binding change, cubic loop at q=0", 100 * loop_part, "%")
show("Upper leading anharmonic variance change", 100 * anharmonic_limit, "%")
print("all tests passed")
```

Printed output:

```
Bending rigidity: 1.6e-18 J
Binding stiffness: 5e+19 N/m^3
Temperature: 300 K
Thermal energy: 4.142e-21 J
sqrt(kappa*gamma): 8.944 N/m
Crossover wavevector: 2.364 1/nm
Crossover wavelength: 2.657 nm
Height variance, formula: 57.89 pm^2
Height variance, quadrature: 57.89 pm^2
RMS height at 300 K: 7.608 pm
RMS height at 400 K: 8.785 pm
Variance share below crossover: 50 %
Grid variance error, 48 by 48: 2.617 %
Grid variance error, 96 by 96: 0.843 %
Lattice constant, rough input: 0.316 nm
Cell mass: 160.1 u
Mode-disc radius: 12.05 1/nm
Variance change, cutoff of continuum modes only: -2.448 %
Variance change, quantum: 1.402 %
Upper limit of quantum change: 1.454 %
Oxide Young modulus, rough input: 70 GPa
Oxide Poisson ratio, rough input: 0.17
Oxide surface stiffness at crossover: 8.522e+19 N/m^3
Variance change, elastic oxide: 57.65 %
RMS height on elastic oxide: 9.553 pm
Sheet Young modulus, rough input: 120 N/m
Sheet Poisson ratio, rough input: 0.25
Built-in strain, rough input: 0.2 %
Built-in tension: 0.32 N/m
Variance change, built-in tension: -1.123 %
First-order tension estimate: -1.139 %
Mean square slope: 0.0006713
Tension from clamped edges: 0.02685 N/m
Variance change, clamped edges: -0.09545 %
Stretching scale Y*variance/kappa: 0.004341
Wall gap, rough input: 0.3 nm
Adhesion implied by wall model: 0.1667 J/m^2
Mean outward shift: 1.447 pm
Binding change, quartic term: 6.432 %
Binding change, mean shift: -7.236 %
Binding change, cubic loop at q=0: -3.618 %
Upper leading anharmonic variance change: 2.211 %
all tests passed
```
